**Mean free path required in a stack of doped graphene layers**

The program tests $\lambda=d/[\rho(2e^2/h)k_F]$, where $\lambda=v\tau$ is the transport mean free path, $d$ the thickness per graphene layer, $\rho$ the in-plane resistivity and $k_F=E_F/(\hbar v)$ the Fermi wavevector. For $d=0.575$ nm, $E_F=0.6$ eV, $v=10^6$ m/s and $\rho=3$ microohm cm it prints 271.4 nm. It asserts that the summed current of a displaced Fermi disc returns the target resistivity, and that explicit counts of states and modes agree with the density and with the Landauer backscattering length $\pi\lambda/2$. Further assertions compare the coupled-pair formula with a diagonalized Hamiltonian, the thermal shift with numerical integrals, and the acoustic-phonon rate with a golden-rule sum at high temperature. The diffuse-edge integral is compared with random free flights. The output shows that pair coupling raises the required $v\tau$ to 307.7 nm, and that diffuse edges raise the resistivity of a 20 nm wide line to 19.6 microohm cm at fixed $\lambda$. The edge value holds for a semiclassical model with a continuous range of directions, in which every collision inside the layer randomizes the direction of motion.

## Verification by program

```python
# Result under test: a stack of equally doped, decoupled graphene layers has
#   mean_free_path = spacing / (resistivity * (2 e^2/h) * k_fermi),
# where k_fermi = fermi_shift/(hbar*velocity), mean_free_path = velocity*tau,
# tau is the momentum relaxation time and spacing is thickness per layer.
# The program also sizes layer coupling, band curvature, temperature,
# acoustic phonons, diffuse edges and contacts. SI units unless named.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar, kb = const.e, const.h, const.hbar, const.k
spacing = 0.575e-9
shift_ev = 0.6
velocity = 1.0e6
resistivity = 3.0e-8
temperature = 300.0

k_fermi = shift_ev * e / (hbar * velocity)
density = k_fermi**2 / np.pi
sheet_resistance = resistivity / spacing
mean_free_path = spacing / (resistivity * (2 * e**2 / h) * k_fermi)
tau = mean_free_path / velocity
mobility = e * mean_free_path / (hbar * k_fermi)
assert abs(mean_free_path - 270e-9) < 5e-9

# Density from an explicit count of plane-wave states in a periodic square.
box = 2.0e-6
n_max = int(k_fermi * box / (2 * np.pi)) + 2
index = np.arange(-n_max, n_max + 1)
radius2 = index[:, None]**2 + index[None, :]**2
inside = np.count_nonzero(radius2 <= (k_fermi * box / (2 * np.pi))**2)
counted_density = 4 * inside / box**2
assert abs(counted_density / density - 1) < 3e-3

# Resistivity from the summed velocity of a displaced Fermi disc.
n_r, n_angle = 4000, 400
r = (np.arange(n_r) + 0.5) / n_r
angle = (np.arange(n_angle) + 0.5) * 2 * np.pi / n_angle
displacement = 0.02
kx = displacement + r[:, None] * np.cos(angle)
ky = r[:, None] * np.sin(angle)
cell = r[:, None] * (1 / n_r) * (2 * np.pi / n_angle)
velocity_sum = np.sum(cell * velocity * kx / np.hypot(kx, ky)) * k_fermi**2
field = displacement * k_fermi * hbar / (e * tau)
current = 4 * e * velocity_sum / (2 * np.pi)**2
disc_resistivity = spacing * field / current
assert abs(disc_resistivity / resistivity - 1) < 1e-3
# The mobility must reproduce the sheet resistance with the counted density.
assert abs(counted_density * e * mobility * sheet_resistance - 1) < 3e-3

# Backscattering length from a count of transverse modes.
width_count = 5.0e-6
modes = 2 * int(k_fermi * width_count / (2 * np.pi)) + 1
ballistic_counted = 4 * e**2 / h * modes / width_count
backscatter_length = np.pi * mean_free_path / 2
assert abs(1 / (sheet_resistance * ballistic_counted)
           / backscatter_length - 1) < 2e-3
contact_width = np.pi * h / (4 * e**2 * k_fermi)
line_length = 1.0e-6
contact_ratio = contact_width / (sheet_resistance * line_length)

# Pairs of coupled layers: formula against a diagonalized Hamiltonian.
coupling = 0.39
hv = hbar * velocity / e * 1e9       # eV nm
kf_nm = k_fermi * 1e-9


def pair_energy(k, band):
    a = hv * k
    matrix = np.array([[0, a, 0, 0], [a, 0, coupling, 0],
                       [0, coupling, 0, a], [0, 0, a, 0]], dtype=float)
    return np.linalg.eigvalsh(matrix)[band]


pair_weight, pair_k2 = 0.0, 0.0
for band in (2, 3):
    root = brentq(lambda k: pair_energy(k, band) - shift_ev, 1e-6, 3 * kf_nm)
    step = 1e-4
    slope = (pair_energy(root + step, band)
             - pair_energy(root - step, band)) / (2 * step)
    pair_weight += root * slope
    pair_k2 += root**2
pair_factor = ((shift_ev + coupling) / (2 * shift_ev + coupling)
               + (shift_ev - coupling) / (2 * shift_ev - coupling))
assert abs(pair_weight / (2 * kf_nm * hv) - pair_factor) < 1e-5
assert abs(pair_k2 / (2 * kf_nm**2) - 1) < 1e-6

# Curvature and warping of the nearest-neighbour honeycomb band.
bond = 0.142                         # nm
hopping = 2 * hv / (3 * bond)        # eV


def lattice_energy(qx, qy):
    y = qy + 4 * np.pi / (3 * np.sqrt(3) * bond)
    p1 = bond * (1.5 * qx + np.sqrt(3) / 2 * y)
    p2 = bond * (1.5 * qx - np.sqrt(3) / 2 * y)
    return hopping * np.abs(1 + np.exp(1j * p1) + np.exp(1j * p2))


def lattice_factor(energy):
    c, s = np.cos(angle), np.sin(angle)
    low = np.zeros(n_angle)
    high = np.full(n_angle, 2 * energy / hv)
    for _ in range(60):
        mid = (low + high) / 2
        below = lattice_energy(mid * c, mid * s) < energy
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    q, d = (low + high) / 2, 1e-5
    x, y = q * c, q * s
    vx = (lattice_energy(x + d, y) - lattice_energy(x - d, y)) / (2 * d)
    vy = (lattice_energy(x, y + d) - lattice_energy(x, y - d)) / (2 * d)
    integral = np.mean(q * (vx**2 + vy**2) / 2 / (vx * c + vy * s))
    return integral / (energy / 2)


band_factor = lattice_factor(shift_ev)
assert abs(lattice_factor(0.02) - 1) < 1e-3   # linear limit is recovered

# Thermal smearing at fixed net density and fixed mean free path.
kt = kb * temperature / e
energy = np.linspace(0, 2.5, 50001)
d_energy = energy[1] - energy[0]


def net_density_integral(mu):
    occupation = expit((mu - energy) / kt) - expit((-mu - energy) / kt)
    return np.sum(energy * occupation) * d_energy


mu_hot = brentq(lambda m: net_density_integral(m) - shift_ev**2 / 2, 0.3, 0.9)
mu_series = shift_ev * (1 - np.pi**2 / 6 * (kt / shift_ev)**2)
assert abs(mu_hot / mu_series - 1) < 1e-4
xp, xm = (energy - mu_hot) / kt, (energy + mu_hot) / kt
window = (expit(xp) * expit(-xp) + expit(xm) * expit(-xm)) / kt
thermal_factor = np.sum(energy * window) * d_energy / shift_ev
assert abs(thermal_factor - mu_hot / shift_ev) < 1e-5

# Acoustic phonons: closed form against a golden-rule angular sum.
deformation_ev, sound, mass_area = 18.0, 2.0e4, 7.6e-7


def phonon_rate(t):
    return ((deformation_ev * e)**2 * kb * t * shift_ev * e
            / (4 * hbar**3 * velocity**2 * mass_area * sound**2))


def golden_rule_rate(t):
    q = 2 * k_fermi * np.abs(np.sin(angle / 2))
    bose = 1 / np.expm1(hbar * sound * q / (kb * t))
    element2 = ((deformation_ev * e)**2 * hbar * q / (2 * mass_area * sound)
                * (2 * bose + 1) * (1 + np.cos(angle)) / 2)
    states = k_fermi / (2 * np.pi * hbar * velocity)
    return 2 * np.pi / hbar * states * np.mean(element2 * (1 - np.cos(angle)))


# High temperature makes the equipartition limit accurate for this test.
assert abs(golden_rule_rate(3000.0) / phonon_rate(3000.0) - 1) < 2e-3
phonon_path = velocity / phonon_rate(temperature)
phonon_sheet = sheet_resistance * mean_free_path / phonon_path
other_path = 1 / (1 / mean_free_path - 1 / phonon_path)
phonon_max_mev = 2 * hbar * sound * k_fermi / e * 1e3
assert other_path > mean_free_path

# Diffuse edges: integral against random free flights.
line_width = 20e-9


def edge_integrand(theta):
    reach = mean_free_path * np.sin(theta) / line_width
    return np.cos(theta)**2 * (1 + reach * np.expm1(-1 / reach))


edge_factor = 4 / np.pi * quad(edge_integrand, 1e-9, np.pi / 2, limit=200)[0]
rng = np.random.default_rng(7)
samples = 2000000
start = rng.random(samples) * line_width
direction = rng.random(samples) * 2 * np.pi
flight = rng.exponential(mean_free_path, samples)
sine = np.sin(direction)
to_edge = np.where(sine > 0, line_width - start, start) / np.abs(sine)
edge_random = 2 * np.mean(np.cos(direction)**2
                          * np.minimum(flight, to_edge)) / mean_free_path
assert abs(edge_random / edge_factor - 1) < 0.02


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("layer spacing", spacing * 1e9, "nm")
show("Fermi shift", shift_ev, "eV")
show("velocity", velocity, "m/s")
show("target resistivity", resistivity * 1e8, "microohm cm")
show("conductance quantum 2e^2/h", 2 * e**2 / h * 1e6, "microsiemens")
show("Fermi wavevector", kf_nm, "1/nm")
show("carrier density per layer", density * 1e-4, "1/cm2")
show("density from state count", counted_density * 1e-4, "1/cm2")
show("sheet resistance per layer", sheet_resistance, "ohm")
show("required mean free path", mean_free_path * 1e9, "nm")
show("relaxation time", tau * 1e12, "ps")
show("mobility", mobility * 1e4, "cm2/Vs")
show("resistivity from displaced disc", disc_resistivity * 1e8,
     "microohm cm", 5)
show("Landauer backscattering length", backscatter_length * 1e9, "nm")
show("contact resistance times width", contact_width * 1e6, "ohm um")
show("line length", line_length * 1e6, "um")
show("contact/diffusive resistance ratio", contact_ratio, "(no unit)", 3)
show("pair coupling", coupling, "eV")
show("pair conductivity factor at fixed tau", pair_factor, "(no unit)")
show("required v*tau with pair coupling",
     mean_free_path / pair_factor * 1e9, "nm")
show("carbon bond", bond, "nm")
show("lattice hopping", hopping, "eV")
show("lattice-band conductivity factor at fixed tau", band_factor, "(no unit)")
show("temperature", temperature, "K")
show("thermal energy", kt * 1e3, "meV")
show("thermal conductivity factor", thermal_factor, "(no unit)", 5)
show("deformation potential", deformation_ev, "eV")
show("sound velocity", sound, "m/s")
show("mass per area", mass_area, "kg/m2")
show("largest acoustic phonon energy", phonon_max_mev, "meV", 3)
show("phonon sheet resistance", phonon_sheet, "ohm", 3)
show("phonon-limited mean free path", phonon_path * 1e9, "nm", 3)
show("mean free path needed from other scattering", other_path * 1e9, "nm", 3)
show("line width", line_width * 1e9, "nm")
show("diffuse-edge conductivity factor", edge_factor, "(no unit)", 3)
show("edge factor from random flights", edge_random, "(no unit)", 3)
show("resistivity with diffuse edges", resistivity * 1e8 / edge_factor,
     "microohm cm", 3)
print("checks complete")
```

Running it gives:

```
layer spacing: 0.575 nm
Fermi shift: 0.6 eV
velocity: 1e+06 m/s
target resistivity: 3 microohm cm
conductance quantum 2e^2/h: 77.48 microsiemens
Fermi wavevector: 0.9116 1/nm
carrier density per layer: 2.645e+13 1/cm2
density from state count: 2.645e+13 1/cm2
sheet resistance per layer: 52.17 ohm
required mean free path: 271.4 nm
relaxation time: 0.2714 ps
mobility: 4523 cm2/Vs
resistivity from displaced disc: 3.0001 microohm cm
Landauer backscattering length: 426.3 nm
contact resistance times width: 22.24 ohm um
line length: 1 um
contact/diffusive resistance ratio: 0.426 (no unit)
pair coupling: 0.39 eV
pair conductivity factor at fixed tau: 0.8819 (no unit)
required v*tau with pair coupling: 307.7 nm
carbon bond: 0.142 nm
lattice hopping: 3.09 eV
lattice-band conductivity factor at fixed tau: 1 (no unit)
temperature: 300 K
thermal energy: 25.85 meV
thermal conductivity factor: 0.99694 (no unit)
deformation potential: 18 eV
sound velocity: 2e+04 m/s
mass per area: 7.6e-07 kg/m2
largest acoustic phonon energy: 24 meV
phonon sheet resistance: 32.9 ohm
phonon-limited mean free path: 431 nm
mean free path needed from other scattering: 734 nm
line width: 20 nm
diffuse-edge conductivity factor: 0.153 (no unit)
edge factor from random flights: 0.153 (no unit)
resistivity with diffuse edges: 19.6 microohm cm
checks complete
```
